TUNNELLING EXPONENT FROM A METAL INTO A FRACTIONAL QUANTUM HALL EDGE

Statement

Let n and p be positive integers and s = ±1. Electrons tunnel through a point contact from a metal into the edge of a quantum Hall liquid with filling factor ν = n/(2pn + s). Under premises P1 to P4 below, the current at small voltage follows a power law, I ∝ V^α.

(a) For ν = n/(2pn + 1), all n edge modes travel in the same direction, and

α = 2p + 1,

whatever the interaction between the modes.

(b) For ν = n/(2pn − 1), with the charged mode decoupled from the n − 1 neutral modes (premise P5), the neutral modes travel against the charged one, and

α = 2p + 1 − 2/n.

(c) At decoupling both results take the form

α = 1/ν + (1 − 1/n).

The first term comes from the charged mode and the second from the neutral modes. Dropping the neutral modes from the electron operator leaves α = 1/ν, one continuous function of ν for both sequences.

Premises and conventions

The elementary charge is e > 0. A superscript ᵀ denotes the transpose, |m|² is the sum of the squared components of a vector m, 𝟙 is the n × n unit matrix, and h.c. is the Hermitian conjugate.

P1. The edge is an infinite line along x. It carries n channels, described by real bosonic fields φ = (φ₁, …, φₙ)ᵀ with

[φⱼ(x), φₗ(y)] = iπ (K⁻¹)ⱼₗ sgn(x − y),  (1)

K = s𝟙 + 2p qqᵀ,  q = (1, …, 1)ᵀ.  (2)

The electron density in channel j is ρⱼ = ∂ₓφⱼ/2π, and the filling factor is ν = qᵀK⁻¹q. The states with p = 2 are called the four-flux sequence.

P2. The edge Hamiltonian is

H = (ħ/4π) ∫ dx (∂ₓφ)ᵀ U (∂ₓφ).  (3)

The constant matrix U has the dimension of a velocity and is real, symmetric and positive definite. It contains the confinement and the short-range interactions between the densities. H conserves the electron number of each channel. Energies are measured from the chemical potential of the edge. The amplitude of a mode of energy E in the fields is cut off by the factor exp(−E/2E₀).

P3. The metal is a gas of free electrons with annihilation operators dₖ and a constant density of states D. Its Fermi level lies eV above the chemical potential of the edge. The temperature is zero.

P4. The contact at x = 0 adds the term

H′ = Σₘ Σₖ γₘ ψₘ†(0) dₖ + h.c.,  ψₘ(x) = exp[i mᵀKφ(x)],  (4)

where m runs over integer vectors with q·m = 1. Finitely many of the constant amplitudes γₘ differ from zero, among them those of the n unit vectors along the coordinate axes. H′ is treated by Fermi's golden rule, and I is e times the net rate at which electrons enter the edge.

P5. Charge-neutral decoupling means that q is an eigenvector of U. Then H contains no product of the total density Σⱼρⱼ with a neutral combination f·ρ, where f is perpendicular to q. This premise is used in steps 6 and 7.

Derivation

1. Eigenvalues of K and the filling factor

Since q·q = n, equation (2) gives

Kq = κq with κ = 2pn + s,  Kf = sf for every f perpendicular to q.

Thus K has one positive eigenvalue κ and n − 1 eigenvalues equal to s. From K⁻¹q = q/κ it follows that

ν = n/κ = n/(2pn + s),  1/ν = 2p + s/n.  (5)

2. The operators ψₘ remove one electron

Differentiating (1) with respect to x gives [ρⱼ(x), φₗ(y)] = i(K⁻¹)ⱼₗ δ(x − y). This commutator is a number, so the commutator with the exponential in (4) is

[ρⱼ(x), ψₘ(y)] = −mⱼ δ(x − y) ψₘ(y).

Hence ψₘ removes mⱼ electrons from channel j, and q·m = 1 electron in total.

For operators X and Y whose commutator is a number, exp X exp Y = exp Y exp X exp[X, Y]. With (1) this gives

ψₘ(x)ψₘ(y) = exp[−iπ mᵀKm sgn(x − y)] ψₘ(y)ψₘ(x),

mᵀKm = 2p + s|m|².  (6)

An integer and its square have the same parity, so |m|² has the parity of q·m = 1 and is odd. The exchange factor is therefore −1, as an electron requires. Sign factors that make operators with different m anticommute have unit modulus and cancel in the correlators below, so they are not written.

Because m is a nonzero integer vector, |m|² ≥ 1. Given q·m = 1, equality holds precisely for the n unit vectors of P4.

3. Normal modes

The symmetric matrix U^(−1/2) K U^(−1/2) is diagonalised by an orthogonal matrix O. Write its eigenvalues as σₐ/vₐ, with σₐ = ±1 and vₐ > 0, for a = 1, …, n. The matrix A = U^(−1/2) O diag(√vₐ) then satisfies

AᵀKA = diag(σₐ),  AᵀUA = diag(vₐ).  (7)

Define new fields by φ = Aχ. Different χₐ commute with each other, and (1) and (3) become

[χₐ(x), χₐ(y)] = iπσₐ sgn(x − y),  H = (ħ/4π) Σₐ vₐ ∫ dx (∂ₓχₐ)².

The Heisenberg equation is ∂ₜχₐ = −σₐvₐ ∂ₓχₐ, so mode a travels with velocity σₐvₐ. By Sylvester's law of inertia the σₐ are the signs of the eigenvalues of K. For s = +1 all modes therefore travel towards positive x. For s = −1 one mode does so and n − 1 travel the other way.

In the new fields the electron operator is a product over modes:

ψₘ = Πₐ exp(icₐχₐ),  c = AᵀKm.  (8)

Inverting the first relation in (7) gives A diag(σₐ) Aᵀ = K⁻¹. The coefficients therefore obey the sum rule

Σₐ σₐcₐ² = mᵀKm.  (9)

4. Correlator, spectrum and current

With boson operators obeying [bₐ(k), bₐ†(k′)] = δ(k − k′), and with the cutoff of P2, each mode has the expansion

χₐ(x, t) = ∫₀^∞ dk k^(−1/2) exp(−ħvₐk/2E₀) [bₐ(k) exp(ik(σₐx − vₐt)) + h.c.].

This solves the equation of motion. Its equal-time commutator is 2iσₐ arctan[(x − y)E₀/ħvₐ], which tends to the required iπσₐ sgn(x − y) at distances large compared with ħvₐ/E₀.

The ground state is annihilated by all bₐ(k). At x = 0 the substitution E = ħvₐk and Frullani's integral give

⟨χₐ(t)χₐ(0) − χₐ(0)²⟩ = ∫₀^∞ (dE/E) exp(−E/E₀) [exp(−iEt/ħ) − 1] = −ln(1 + iE₀t/ħ).

Both the speed and the direction of the mode have dropped out. For a field linear in boson operators, Wick's theorem gives

⟨exp(icₐχₐ(t)) exp(−icₐχₐ(0))⟩ = exp[cₐ² ⟨χₐ(t)χₐ(0) − χₐ(0)²⟩].

The modes are independent, so their factors multiply:

Gₘ(t) = ⟨ψₘ(t)ψₘ†(0)⟩ = (1 + iE₀t/ħ)^(−αₘ),  αₘ = Σₐ cₐ².  (10)

The exponent αₘ adds the squares cₐ² without the signs that appear in (9). Reversing the sign of every cₐ shows that ⟨ψₘ†(t)ψₘ(0)⟩ is the same function.

Inserting a complete set of edge states writes Gₘ(t) as ∫ dE S(E) exp(−iEt/ħ), where S(E) is the spectral weight for adding an electron with energy E. Euler's integral for the gamma function shows that (10) corresponds to

S(E; αₘ, E₀) = E^(αₘ − 1) exp(−E/E₀) / [Γ(αₘ) E₀^αₘ]  for E > 0,  (11)

and S = 0 for E < 0. This distribution has unit total weight and mean energy αₘE₀.

Operators with different m lead to different channel numbers, hence to orthogonal final states, and their rates add. By the golden rule an electron of energy E leaves the metal at the rate (2π/ħ) Σₘ |γₘ|² S(E; αₘ, E₀). For V > 0 the filled states that can do so have 0 < E < eV. An electron taken out of the edge has negative energy and finds the metal states filled, so there is no reverse flow. Summing over the metal states gives

I = (2πeD/ħ) Σₘ |γₘ|² F(αₘ, u),  u = eV/E₀,  (12)

where F is the integral of (11) from 0 to eV. With E = eVz it reads

F(α, u) = [u^α/Γ(α)] ∫₀¹ dz z^(α − 1) exp(−uz).  (13)

For V < 0 the same argument applies to electron removal, which has the same correlator, so I is odd in V.

The exponential in (13) lies between exp(−u) and 1. Therefore

exp(−u) ≤ Γ(α + 1) F(α, u)/u^α ≤ 1.

For eV ≪ E₀ each term of (12) is thus proportional to V^αₘ. As V → 0 the smallest power dominates, and the tunnelling exponent α is the smallest αₘ among the operators present in (4).

5. Modes travelling in one direction: proof of (a)

For s = +1 every σₐ equals +1. The sum in (10) then coincides with the sum in (9), and (6) gives

αₘ = mᵀKm = 2p + |m|².

The matrix U does not appear. The minimum is reached at |m|² = 1, so α = 2p + 1 for every U allowed by P2. This proves (a).

6. Charge-neutral decoupling: proof of (b)

Under P5 the matrix U has an orthonormal eigenbasis consisting of f₁ = q/√n and vectors f₂, …, fₙ perpendicular to q. By step 1 these are also eigenvectors of K. The matrix A with columns f₁/√κ, f₂, …, fₙ therefore satisfies (7), with σ₁ = +1 and σₐ = s for a ≥ 2.

The total density is qᵀA ∂ₓχ/2π = √ν ∂ₓχ₁/2π. Mode 1 thus carries all the charge, and the other modes are neutral. Equation (8) gives

c₁ = √κ (f₁·m) = √(κ/n) = 1/√ν,  cₐ = s (fₐ·m) for a ≥ 2.

Completeness of the basis fixes the neutral contribution:

c₂² + … + cₙ² = |m|² − (f₁·m)² = |m|² − 1/n.

Hence αₘ = 1/ν + |m|² − 1/n. The minimum is again at |m|² = 1:

α = 1/ν + β,  β = 1 − 1/n.  (14)

Inserting (5) gives

α = 2p + 1 + (s − 1)/n.  (15)

For s = +1 this agrees with step 5. For s = −1 it is α = 2p + 1 − 2/n, which proves (b).

At fixed p the exponent is constant along the sequence s = +1. Along the sequence s = −1, eliminating n with (5) gives α = 2/ν + 1 − 2p. As n → ∞ both sequences approach ν = 1/(2p), and both exponents approach 2p + 1.

7. Dropping the neutral modes: proof of (c)

Equation (14) is the decomposition stated in (c). Dropping the neutral modes means replacing ψₘ by its charged factor exp(iχ₁/√ν). The sum in (10) then has the single term c₁², and (12) gives

α = 1/ν.  (16)

This depends on n, p and s through ν alone and lies below (14) by 1 − 1/n. The truncated operator has the exchange factor exp[−(iπ/ν) sgn(x − y)], which by (5) differs from −1 for n ≥ 2. The neutral modes supply the missing part of the phase, since 1/ν + sβ = 2p + s is odd.

The truncation can be obtained as a limit. Take n ≥ 2, keep the unit vectors m in (4), and modify P2 by giving the neutral modes their own cutoff E₁. Step 4 then yields

Gₘ(t) = (1 + iE₀t/ħ)^(−1/ν) (1 + iE₁t/ħ)^(−β).

A product in time is a convolution in energy. With I₀ = (2πeD/ħ) Σₘ |γₘ|², summed over the unit vectors, the current is

I = I₀ ∫₀^(eV) dE S(E; β, E₁) F(1/ν, (eV − E)/E₀).  (17)

Put z = E/eV. The function F increases with u, while (13) shows that F/u^α decreases. The ratio F(1/ν, (1 − z)u)/F(1/ν, u) therefore lies between (1 − z)^(1/ν) and 1. Since 1/ν ≥ 1, Bernoulli's inequality gives (1 − z)^(1/ν) ≥ 1 − z/ν. This last expression is negative for z > 1, so extending its integral to all E keeps it a lower bound. As S has unit weight and mean βE₁,

1 − βE₁/(νeV) ≤ I/[I₀F(1/ν, u)] ≤ 1.  (18)

The law I ∝ V^(1/ν) thus holds in the window E₁/ν ≪ eV ≪ E₀, which extends down to zero voltage in the limit E₁ → 0.

If instead eV is small compared with both cutoffs, the exponentials in (17) tend to 1. Euler's beta integral then gives

I = I₀ (eV/E₁)^β (eV/E₀)^(1/ν) / Γ(1/ν + β + 1),

and the exponent (14) is recovered.

8. Why (b) needs decoupling

Take s = −1 and n = 2 with a general U and the single cutoff E₀. Use the fields of step 6, with f₂ = (1, −1)ᵀ/√2. In these fields K becomes diag(1, −1), and U becomes a matrix with rows (U₁, g) and (g, U₂). Premise P5 is the case g = 0. Define the coupling λ = 2g/(U₁ + U₂). Positive definiteness gives g² < U₁U₂, and hence |λ| < 1.

The transformation with rows (cosh θ, sinh θ) and (sinh θ, cosh θ) preserves diag(1, −1). It turns the off-diagonal element of U into ½(U₁ + U₂) sinh 2θ + g cosh 2θ, which vanishes for tanh 2θ = −λ.

The same transformation acts on the coefficients (1/√ν, −r/√2) of step 6, where r = m₁ − m₂ is odd. The sum of the squares of the new coefficients is

αₘ = (1/ν + r²/2) cosh 2θ − r √(2/ν) sinh 2θ = [1/ν + r²/2 + λr √(2/ν)] / √(1 − λ²).

The numerator is a parabola in r with its vertex at −λ√(2/ν). For |λ| < √(2ν) the vertex lies between −2 and 2, so the minimum over odd r is at r = 1 or r = −1:

α = [1/ν + 1/2 − |λ| √(2/ν)] / √(1 − λ²).  (19)

This reduces to (14) at λ = 0 and changes in first order in |λ|. For s = −1 the filling factor therefore does not fix the exponent without P5.

Numerical illustration: ν = 2/9 and ν = 2/7

Both states belong to the four-flux sequence, with p = 2 and n = 2. For ν = 2/9, s = +1 and K has rows (5, 4) and (4, 5), with eigenvalues 9 and 1. For ν = 2/7, s = −1 and K has rows (3, 4) and (4, 3), with eigenvalues 7 and −1. In both states the neutral mode contributes β = 1/2. At decoupling, (14) gives

ν = 2/9:  α = 9/2 + 1/2 = 5,

ν = 2/7:  α = 7/2 + 1/2 = 4.

Dropping the neutral mode leaves 9/2 and 7/2.

Consider a model edge with an assumed cutoff E₀ = 1 meV for both modes, and a contact that couples to the two unit vectors m and to no others. Then (12) reads I = I₀F(α, u). Take the voltages V₁ = 0.01 mV and V₂ = 0.1 mV, and define the mean logarithmic slope

α* = ln[I(V₂)/I(V₁)] / ln(V₂/V₁).

Between these voltages the integral in (13) falls by a factor between exp[−(u₂ − u₁)] and 1. The slope α* therefore lies below the limiting exponent by at most (u₂ − u₁)/ln(V₂/V₁) = 0.0391. Evaluating (13) gives the following values for the model.

Quantity | ν = 2/9 | ν = 2/7
Exponent α | 5 | 4
I/I₀ at V₁ | 8.26 × 10⁻¹³ | 4.13 × 10⁻¹⁰
I/I₀ at V₂ | 7.67 × 10⁻⁸ | 3.85 × 10⁻⁶
Slope α* | 4.967 | 3.969
Exponent 1/ν | 9/2 | 7/2
Slope α* with the neutral mode dropped | 4.468 | 3.470

In this voltage range the cutoff shifts each slope by less than a tenth of the difference 1/2 between the laws (14) and (16). With an assumed charge-neutral coupling λ = 0.1, equation (19) lowers the exponent at ν = 2/7 from 4 to 3.75, whereas by step 5 the exponent at ν = 2/9 remains 5.